# Flatband capacitance of a 4H-SiC MOS capacitor

## Problem

A metal–oxide–semiconductor capacitor has 50 nm of SiO2 on n-type 4H-SiC. The donor density is $N=10^{16}\ \mathrm{cm^{-3}}$, all donors are ionized, and the temperature is 300 K. Take relative permittivities of 3.9 for the oxide and 9.7 for the semiconductor. What fraction of the oxide capacitance is measured at flatband, with a small alternating signal that the electrons follow? What is the capacitance under a round gate pad of diameter 300 µm?

Capacitances are per unit area unless a pad is named. The potential $\psi(x)$ is zero deep in the semiconductor, $x$ is the distance from the oxide, and $\psi_s=\psi(0)$. Positive $\psi_s$ attracts electrons (accumulation) and negative $\psi_s$ repels them (depletion). The gate voltage $V$ is measured from flatband, so $V=0$ means $\psi_s=0$.

## A tempting solution

When the surface is depleted, electrons are absent from a layer of width $W$, which holds the donor charge density $qN$. Poisson's equation in this layer gives

$$
W=\sqrt{\frac{2\varepsilon_s|\psi_s|}{qN}} .
$$

The layer acts as a capacitor $\varepsilon_s/W$ in series with the oxide:

$$
\frac1C=\frac1{C_{ox}}+\frac{W}{\varepsilon_s}.
$$

At flatband $\psi_s=0$, so $W=0$ and $C=C_{ox}$. With

$$
C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}}
=\frac{3.4531\times10^{-13}\ \mathrm{F/cm}}{50\times10^{-7}\ \mathrm{cm}}
=69.06\ \mathrm{nF/cm^2},
$$

the fraction would be 1, and the pad would show 48.82 pF.

## Where it fails

The series formula is sound. The fault is the use of $W$ at zero band bending. The depletion picture has a sharp edge: no electrons on one side, full neutrality on the other. In reality the electron density varies as $e^{\psi/V_T}$, where $V_T=kT/q=25.852$ mV. It therefore becomes negligible only where $\psi$ is several $V_T$ below zero. The sharp edge is a fair description when $|\psi_s|\gg V_T$, and flatband is the opposite case.

At flatband the semiconductor charge is zero, but capacitance measures how charge changes with potential. A small change of $\psi_s$ slightly raises or lowers the electron density over a finite depth. That depth has to be found.

## The correct solution

**Charge density.** For non-degenerate electrons in equilibrium, $n=Ne^{\psi/V_T}$. The donors contribute a fixed positive density $N$, and holes are neglected. Hence

$$
\rho=qN\left(1-e^{\psi/V_T}\right).
$$

Poisson's equation, $\psi''=-\rho/\varepsilon_s$, becomes

$$
\psi''=\frac{qN}{\varepsilon_s}\left(e^{\psi/V_T}-1\right). \tag{1}
$$

**Small signal.** For $|\psi|\ll V_T$, $e^{\psi/V_T}-1\approx\psi/V_T$, so

$$
\psi''=\frac{\psi}{L_D^2},\qquad
L_D=\sqrt{\frac{\varepsilon_sV_T}{qN}} .
$$

The general solution contains $e^{x/L_D}$ and $e^{-x/L_D}$. The growing term is excluded because $\psi$ vanishes in the bulk, which leaves $\psi=\psi_se^{-x/L_D}$. The Debye length $L_D$ is the required depth.

**Semiconductor capacitance.** The charge per area in the semiconductor is

$$
Q_s=\int_0^\infty\rho\,dx
=-\varepsilon_s\int_0^\infty\psi''\,dx
=\varepsilon_s\psi'(0)
=-\frac{\varepsilon_s}{L_D}\psi_s,
$$

where $\psi'(\infty)=0$ was used. The minus sign says that a positive surface potential attracts electrons. With no other charge present, the gate carries $Q_g=-Q_s$, so

$$
C_s=\frac{dQ_g}{d\psi_s}=\frac{\varepsilon_s}{L_D}.
$$

**Series connection.** The voltage divides between semiconductor and oxide:

$$
V=\psi_s+\frac{Q_g}{C_{ox}} .
$$

Differentiating with respect to $Q_g$ gives $1/C_{FB}=1/C_s+1/C_{ox}$. The fraction $c=C_{FB}/C_{ox}$ is therefore

$$
c=\frac{C_s}{C_{ox}+C_s}
=\frac{1}{1+C_{ox}/C_s}
=\frac{t_{ox}}{t_{ox}+(\varepsilon_{ox}/\varepsilon_s)L_D}. \tag{2}
$$

The last form follows by inserting $C_{ox}=\varepsilon_{ox}/t_{ox}$ and $C_s=\varepsilon_s/L_D$. The semiconductor acts like additional oxide of thickness $(\varepsilon_{ox}/\varepsilon_s)L_D$.

**Numbers.** The Debye length is

$$
L_D=\sqrt{\frac{(8.5886\times10^{-13}\ \mathrm{F/cm})(0.025852\ \mathrm V)}
{(1.602\times10^{-19}\ \mathrm C)(10^{16}\ \mathrm{cm^{-3}})}}
=37.23\ \mathrm{nm}.
$$

Thus

$$
C_s=\frac{8.5886\times10^{-13}\ \mathrm{F/cm}}{37.23\times10^{-7}\ \mathrm{cm}}
=230.7\ \mathrm{nF/cm^2},
\qquad
c=\frac1{1+69.06/230.7}=0.770.
$$

The answer is $C_{FB}\approx0.77\,C_{ox}=53.15\ \mathrm{nF/cm^2}$. The pad area is $7.069\times10^{-4}\ \mathrm{cm^2}$, so the pad capacitance is 37.57 pF. The tempting answer is too large by 30 percent of the correct value.

As a test, equation (1) was solved numerically without linearization, together with the oxide, at gate voltages of $\pm0.2$ mV. The difference in gate charge divided by the difference in voltage gives $C_{FB}/C_{ox}=0.76962$, the same as equation (2) to five decimals.

**Limits.** The semiconductor adds the equivalent of $(3.9/9.7)\times37.23\approx15$ nm of oxide. For an oxide much thicker than this, $c$ approaches 1 and the tempting answer becomes a good approximation. For a much thinner oxide, $C_{FB}$ approaches $C_s$. Heavier doping shortens $L_D$ as $N^{-1/2}$ and raises $c$, as long as the electrons remain non-degenerate and the donors ionized.

## How the two pictures join

Equation (1) also shows where the depletion formula becomes valid. Multiply it by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:

$$
\frac12(\psi')^2=\frac{qN}{\varepsilon_s}
\left[V_T\left(e^{\psi/V_T}-1\right)-\psi\right].
$$

Write $u=\psi_s/V_T$ and use $qN/\varepsilon_s=V_T/L_D^2$. At the surface,

$$
|Q_s|=\varepsilon_s|\psi'(0)|
=\frac{\sqrt2\,\varepsilon_sV_T}{L_D}\sqrt{e^u-u-1}. \tag{3}
$$

In strong depletion, $u\ll-1$, the root tends to $\sqrt{|u|}$. Then $|Q_s|\approx\sqrt{2\varepsilon_sqN|\psi_s|}=qNW$, which is the depletion result. In terms of the Debye length, $W=L_D\sqrt{2|u|}$. When $|\psi_s|=V_T/2$, the supposed sharp layer is one Debye length wide, no wider than the distance over which a small disturbance decays. The depletion picture has lost its meaning before flatband is reached.

Near flatband, $e^u-u-1=u^2/2+u^3/6+\dots$. The gate charge has the sign of $u$, so

$$
Q_g=\frac{\varepsilon_sV_T}{L_D}\,u\sqrt{1+\frac u3+\dots}
=\frac{\varepsilon_sV_T}{L_D}\left(u+\frac{u^2}{6}+\dots\right).
$$

Since $d\psi_s=V_Tdu$, the capacitance is

$$
C_s(u)=\frac{\varepsilon_s}{L_D}\left(1+\frac u3+\dots\right).
$$

It passes smoothly through $\varepsilon_s/L_D$ and increases towards accumulation.

## From capacitance to flatband voltage

If interface traps do not follow the signal, the flatband voltage can be read from a measured curve as the voltage at which $C/C_{ox}$ equals the calculated $c$. An error in $c$ then becomes an error in voltage, set by the slope of the curve.

Three factors give that slope. From $C/C_{ox}=C_s/(C_{ox}+C_s)$,

$$
\frac{d(C/C_{ox})}{dC_s}=\frac{C_{ox}}{(C_{ox}+C_s)^2}.
$$

From the expansion above, $dC_s/d\psi_s=C_s/(3V_T)$ at flatband. From the voltage division, $dV/d\psi_s=1+C_s/C_{ox}$, hence $d\psi_s/dV=C_{ox}/(C_{ox}+C_s)=1-c$. Their product is

$$
\left.\frac{d(C/C_{ox})}{dV}\right|_{V=0}
=\frac{C_{ox}C_s}{(C_{ox}+C_s)^2}\,\frac{1-c}{3V_T}
=\frac{c(1-c)^2}{3V_T}
=0.527\ \mathrm{V^{-1}}.
$$

Numerical solutions at $0$ and $\pm5$ mV give the same slope, 0.527 per volt. In a capacitor without traps, a small error of 0.01 in $C/C_{ox}$ therefore shifts the inferred flatband voltage by about 19 mV. Traps that miss the signal but follow the slow bias sweep change the voltage division to $dV/d\psi_s=1+(C_s+C_{it})/C_{ox}$. With the trap capacitance $C_{it}=160.2\ \mathrm{nF/cm^2}$ of the next section, the slope falls to 0.343 per volt and the shift grows to about 29 mV.

## What the model leaves out

The oxide thickness and doping are representative of SiC power-device structures. The material values below are rough typical ones. Each effect is considered alone, with the other settings held fixed. Two effects are not calculated. The donors are treated as a smooth charge, although their mean spacing, $N^{-1/3}=46$ nm, is larger than $L_D$. Electrons are also repelled by the charge they induce at the boundary with the less polarizable oxide, which can matter about as much as the electron-wave effect estimated below.

**Interface traps.** With the values used here, traps that follow the signal change $C_{FB}/C_{ox}$ more than any other effect calculated in this section. Let $D_{it}$ be the trap density per area and energy. Raising $\psi_s$ lowers the trap levels relative to the Fermi level and fills a further $D_{it}q\,\delta\psi_s$ traps per area. If they follow the signal, they add $C_{it}=q^2D_{it}$ in parallel with $C_s$, because both charges respond to the same $\psi_s$. For $D_{it}=10^{12}\ \mathrm{cm^{-2}eV^{-1}}$, a rough value for a nitrided interface near the conduction band, $C_{it}=160.2\ \mathrm{nF/cm^2}$ and

$$
\frac{C_{FB}}{C_{ox}}=\frac{230.7+160.2}{69.06+230.7+160.2}=0.850.
$$

This is the limit in which all traps follow. At high frequency, traps too slow to follow do not contribute to the measured capacitance, although their charge can still shift and stretch the curve along the voltage axis. The value 0.77 therefore applies to a frequency high enough to leave the traps behind.

The usual 1 MHz may not be high enough. A trap at the Fermi level responds in a time of about $\tau=1/(\sigma vn)$, where $\sigma$ is its capture cross-section, $v$ the thermal speed of the electrons and $n$ their density at the surface. At flatband $n=10^{16}\ \mathrm{cm^{-3}}$. With the rough values $\sigma=10^{-16}\ \mathrm{cm^2}$ and $v=2\times10^7\ \mathrm{cm/s}$, $\tau$ is 50 ns and $1/(2\pi\tau)$ is about 3 MHz. Such traps largely follow a 1 MHz signal. The measured capacitance at flatband is then above $0.77\,C_{ox}$, and taking flatband where the curve passes 0.77 gives a voltage that is too negative.

**Incomplete ionization.** Place half the nitrogen donors 60 meV and half 110 meV below the conduction band. With an effective conduction-band density of states $N_c=1.83\times10^{19}\ \mathrm{cm^{-3}}$ and twofold spin degeneracy, the ionized fraction of group $i$ is

$$
f_i=\frac1{1+n/n_i},\qquad n_i=\frac{N_c}{2}e^{-E_i/kT}.
$$

Neutrality requires $n=\sum_iN_if_i$. The result is $f_1=0.989$ and $f_2=0.931$, with a mean of 0.960.

If the donors follow the signal, their charge changes too. Since $dn/d\psi=n/V_T$ and $df_i/d\psi=-f_i(1-f_i)/V_T$,

$$
-\frac{d\rho}{d\psi}
=\frac{q}{V_T}\left[n+\sum_iN_if_i(1-f_i)\right]
=\frac{q}{V_T}\sum_iN_i\left[1-(1-f_i)^2\right].
$$

The second form uses neutrality and $f_i(2-f_i)=1-(1-f_i)^2$. The bracketed density replaces $N$ in $L_D$. The loss is quadratic in the neutral fraction, so 4 percent neutral donors lower the screening density by only 0.24 percent, and $c=0.769$. If donor occupation is frozen during the signal, only $n$ screens and $c=0.766$. With these levels both limits round to 0.77. The frozen limit depends on the level depths, which are known only roughly: levels of 61 and 126 meV give $c=0.769$ if the donors follow and $c=0.764$ if they are frozen.

**Electron waves at the oxide.** An electron wave that vanishes at the oxide has density proportional to $2\sin^2kx=1-\cos2kx$. Averaging over thermal weights $e^{-ak^2}$, with $a=\hbar^2/(2mkT)$, gives a relative density $g(x)=1-e^{-x^2/a}$. The missing electrons correspond to an empty layer of thickness

$$
d=\int_0^\infty e^{-x^2/a}dx=\frac{\sqrt{\pi a}}2=1.87\ \mathrm{nm}
$$

for a mass of $0.33\,m_e$ along the c axis, which is taken to be perpendicular to the oxide interface.

Suppose the local response is reduced by the same factor, so that $\psi''=g\psi/L_D^2$. Multiply $\psi''-\psi/L_D^2=-(1-g)\psi/L_D^2$ by $e^{-x/L_D}$ and integrate. Two integrations by parts turn the left side into $-\psi'(0)-\psi_s/L_D$. On the right, $1-g$ is confined to a layer thin compared with $L_D$, where $\psi e^{-x/L_D}\approx\psi_s$. Thus

$$
-\psi'(0)\approx\psi_s\left(\frac1{L_D}-\frac d{L_D^2}\right)
\approx\frac{\psi_s}{L_D+d}.
$$

Replacing $L_D$ by $L_D+d$ gives $c=0.761$. This is an estimate of size: true quantum response is nonlocal, and the missing electrons also bend the bands in equilibrium. At zero gate charge their uncompensated donor charge $qNd$ raises $\psi_s$ by about $V_Td/L_D=1.3$ mV, which raises $C_s$ by the factor $1+u/3$. This cancels about a third of the correction and gives $c\approx0.764$. The value 0.761 belongs to the bias at which $\psi_s=0$.

**Smaller effects.** A rough permittivity of 10.0 along the c axis, in place of 9.7, gives $c=0.772$. Weak degeneracy reduces the screening density by 0.02 percent. Holes are fewer than electrons by a factor of about $10^{48}$. A signal of 50 mV peak amplitude, judged by the charge difference between its extremes, gives 0.769.

**Fixed charge and oxide field.** In the ideal capacitor the oxide field at flatband is zero. A positive fixed charge of $10^{12}$ elementary charges per cm² at the interface moves flatband by $-2.32$ V. It leaves $C_{FB}$ unchanged, because a constant charge has no derivative with respect to $\psi_s$. The oxide field at the shifted flatband is 0.46 MV/cm, far below the breakdown field of good SiO2, roughly 10 MV/cm. Breakdown is therefore no concern at this bias.

**Temperature of use.** With full ionization and fixed permittivities, $L_D$ grows as $\sqrt T$. At 450 K it is 45.59 nm, and $c$ falls to 0.732. Using the 300 K value at 450 K would misplace flatband, so $c$ must be recalculated for the temperature of measurement.

The numerical output below lists the inputs, intermediate values and separate corrections.

## Numbers as computed

```
Temperature: 300 K; thermal voltage: 25.852 mV
Donor density: 1.0e+16 cm^-3; oxide: 50 nm
Relative permittivity: oxide 3.9, SiC 9.7
Permittivity: oxide 3.4531e-13, SiC 8.5886e-13 F/cm
Debye length: 37.23 nm
Oxide capacitance: 69.06 nF/cm^2
Semiconductor flatband capacitance: 230.7 nF/cm^2
C_ox/C_s: 0.2993
Flatband capacitance: 53.15 nF/cm^2
C_FB/C_ox, formula: 0.76962
C_FB/C_ox, Poisson solution: 0.76962
Signal left at one Debye length: 0.3679
Pad diameter: 300 um; area: 7.069e-04 cm^2
Pad: C_ox 48.82 pF, C_FB 37.57 pF
Slope of C/C_ox at flatband: 0.5267 per V
Same slope, Poisson solution: 0.5267 per V
Voltage error for 0.01 error in C/C_ox: 19.0 mV
Sizes of neglected effects (each alone):
Masses: (0.58, 0.31, 0.33) m_e; Nc: 1.834e+19 cm^-3
Donor levels: 60, 110 meV
Ionized fractions: 0.9894, 0.9313
Mean ionized fraction: 0.9604
Screening density/N, donors follow: 0.99758
C_FB/C_ox, donors follow: 0.76940
C_FB/C_ox, donors frozen: 0.76601
Band edge above Fermi level: 0.194 eV
Trap density: 1.0e+12 cm^-2 eV^-1
Trap capacitance: 160.2 nF/cm^2
C_FB/C_ox, all traps follow: 0.8499
Quantum dead layer: 1.87 nm
C_FB/C_ox, dead-layer estimate: 0.7608
C_FB/C_ox, wall profile in Poisson: 0.7609
C_FB/C_ox, SiC permittivity 10.0: 0.7723
Degeneracy factor on screening density: 0.999807
C_FB/C_ox, weak degeneracy: 0.76960
Gap: 3.26 eV; Nv: 2.5e+19 cm^-3
log10(hole density/electron density): -48
C/C_ox, 50 mV peak signal (chord): 0.76909
Debye length at 450 K: 45.59 nm
C_FB/C_ox at 450 K: 0.7317
Fixed charge density: 1.0e+12 cm^-2
Flatband shift from fixed charge: -2.32 V
Oxide field at that flatband: 0.464 MV/cm
C_FB/C_ox with fixed charge: 0.76962
```
